# Ripple Pyrometry of Opaque Wafers: Emissivity and Temperature from Two Detectors

## What symmetry fixes

A detector aimed at a lamp-heated wafer receives emitted light and reflected lamp light. Let $I$ be the spectral radiance arriving at the wafer from the mirror direction of the line of sight, $\rho$ the wafer's reflectivity, and $E$ its emitted radiance. The wafer detector reads $W=E+\rho I$. A second detector, aimed at the incoming light, reads $V=gI$, with constant gain $g$.

If the lamp brightens by $\Delta I$ at fixed wafer temperature, the signals change by $\Delta W=\rho\,\Delta I$ and $\Delta V=g\,\Delta I$. An estimate of $E$ must not change. Among linear combinations $W-aV$, this requires $\rho\,\Delta I-ag\,\Delta I=0$, hence
$$a=r\equiv\frac{\rho}{g}=\frac{\Delta W}{\Delta V},\qquad E=W-rV .$$
The lamp's own ripple supplies the change. Rescaling the lamp channel, $V\to bV$, sends $r\to r/b$ and leaves $rV$ unchanged, so the subtraction needs no knowledge of $g$. The emissivity does, because it needs $\rho=gr$ itself.

Dimensions fix the form of the last step. From $h$, $c$, $k$, wavelength $\lambda$ and temperature $T$, the radiance scale $2hc^2/\lambda^5$ multiplies a function of the pure number $x=c_2/(\lambda T)$, where $c_2=hc/k$. Planck's law supplies that function.

## Assumptions and the estimator

Both channels are linear, free of offset and restricted to the same narrow band. The wafer channel is calibrated in absolute radiance. Radiances are in W/(m² sr nm), so $c_1=2hc^2$ carries a factor $10^{-9}$ when $\lambda$ is in metres.

Light falling on an opaque wafer is either reflected or absorbed, so its absorptance is $1-\rho$. In an enclosure at the wafer's temperature, the incoming radiance is the blackbody value $L(T)$. Equilibrium requires the outgoing radiance to be $L$ too: $E+\rho L=L$. Thus $E=\varepsilon L$ with
$$\varepsilon=1-\rho .$$
Emission at a given temperature is a property of the wafer, so the relation also holds under lamps if the wafer is locally in thermal equilibrium. Here $\rho$ counts light reflected into all directions. The mirror-direction signal measures it for a specular wafer, or for a rough one in a uniform lamp field.

With angle brackets for window means and tildes for ripple phasors, the estimator is
$$r=\mathrm{Re}\frac{\tilde W}{\tilde V},\quad \rho=gr,\quad L=\frac{\langle W\rangle-r\langle V\rangle}{1-gr}.$$
For the inversion, start from
$$L=\frac{c_1}{\lambda^5(e^x-1)} .$$
Then $e^x=1+c_1/(\lambda^5L)$. Taking the logarithm and using $x=c_2/(\lambda T)$,
$$T=\frac{c_2}{\lambda\ln[1+c_1/(\lambda^5L)]}.$$

Errors in $L$ become errors in $T$ through the slope. Since $dx/dT=-x/T$,
$$\frac{dL}{dT}=-\frac{c_1}{\lambda^5}\frac{e^x}{(e^x-1)^2}\frac{dx}{dT}
=\frac{Lx}{T(1-e^{-x})}.$$
At 950 nm and 1300 K this is 0.896 % of $L$ per kelvin.

The gain comes from a cold wafer of known reflectivity $\rho_{\rm ref}$. Its measured ratio is $r_{\rm ref}=\rho_{\rm ref}/g$, so $g=\rho_{\rm ref}/r_{\rm ref}$.

## Extracting the ripple while the wafer heats

Use a window of $N$ whole ripple periods, with time $u$ measured from its centre in units of its length, $-1/2<u<1/2$. The Hann weight is $w=1+\cos2\pi u$, and
$$\langle S\rangle=\int wS\,du,\qquad \tilde S=2\int wS e^{-2\pi iNu}\,du .$$
For $N\ge2$, orthogonality removes a constant from $\tilde S$. A ripple $\mathrm{Re}(Ae^{2\pi iNu})$ gives $\tilde S=A$: its positive-frequency half survives and its negative-frequency half integrates to zero.

The heating ramp adds a nearly linear drift $Bu$ to the emission, where $B$ is the change across the window. By parity, the sine part alone survives:
$$\tilde S=-2iB\int u(1+\cos2\pi u)\sin2\pi Nu\,du .$$
Integration by parts gives, for integer $n$,
$$J_n=\int u\sin2\pi nu\,du=-\frac{(-1)^n}{2\pi n}.$$
The product $\cos2\pi u\sin2\pi Nu$ is half the sum of sines with indices $N+1$ and $N-1$. The integral is therefore
$$J_N+\tfrac12J_{N+1}+\tfrac12J_{N-1}
=-\frac{(-1)^N}{2\pi}\left[\frac1N-\frac{N}{N^2-1}\right]
=\frac{(-1)^N}{2\pi N(N^2-1)},$$
and the leakage is
$$|\tilde S|_{\rm Hann}=\frac{B}{\pi N(N^2-1)},\qquad |\tilde S|_{\rm flat}=\frac{B}{\pi N}.$$
The flat-window result keeps $J_N$ alone. For $N=12$ the Hann window suppresses leakage by a factor of 143, with opposite sign. Drift of the lamp is harmless in this model, because it enters both channels in the ratio $r$.

## Pseudocode and cost

```
setup:
  M samples cover N whole ripple periods, N >= 2
  u[n] = (n + 1/2)/M - 1/2
  w[n] = (1 + cos(2 pi u[n]))/M
  p[n] = 2 w[n] exp(-2 pi i N u[n])
  g = rho_ref / Re(sum(p*W_ref)/sum(p*V_ref))

each update:
  Wm = sum(w*W);  Vm = sum(w*V)
  Wp = sum(p*W);  Vp = sum(p*V)
  if |Vp| is below its noise limit: reject
  r = Re(Wp/Vp)
  rho = g*r;  eps = 1 - rho
  E = Wm - r*Vm
  if rho < 0 or eps <= eps_min or E <= 0: reject
  L = E/eps
  T = c2/(lambda*log(1 + c1/(lambda^5*L)))
  assign T to the window centre
```

Each channel needs one real and one complex weighted sum, or $3M$ real multiply-adds. With $M=600$, two channels cost 3600 per update. Updating once per ripple period at 120 Hz costs about $4.3\times10^5$ per second. Storage is two buffers of $M$ samples and the weight tables. At 950 nm and wafer temperatures $c_1/(\lambda^5L)$ is large, about $10^5$ at 1300 K, so the plain logarithm loses no precision.

## A wafer at 1300 K

Take a bare silicon wafer on a 50 K/s ramp, viewed at 950 nm. The lamps ripple at 120 Hz with amplitude $m=0.05$ of their mean radiance, and $I=3$ W/(m² sr nm). Twelve periods give a 100 ms window. A rough refractive index of 3.8 gives $\rho=0.3403$. These are synthetic signals without noise, and the emission follows the ramp.

Calibration on a wafer with $\rho_{\rm ref}=0.60$ gives $g=0.8000$. The ripple amplitudes are 0.051032 and 0.119993 W/(m² sr nm), and their phasors give $r=0.42530$. Hence
$$\rho=0.8000\times0.42530=0.34024,\qquad\varepsilon=0.65976 .$$
The mean signals are 1.90625 and 2.40000 W/(m² sr nm), so
$$E=1.90625-0.42530\times2.40000=0.8855,$$
$$L=0.8855/0.65976=1.342\ \mathrm{W/(m^2\,sr\,nm)}.$$
Planck inversion returns 1300.01 K, or 1026.86 °C. Leaving the lamp light in, with the true emissivity, would read 1391.6 K. Subtracting it but setting $\varepsilon=1$ would read 1255.2 K. Both corrections are needed.

The remaining 0.01 K arises because the temperature changes during the window. In tests at constant temperature, with $\rho=0.05$, 0.34 and 0.70 at 1000, 1300 and 1500 K, the algorithm returned each temperature within $10^{-5}$ K.

Leakage is worst when lamp ripple and leaked drift are in phase or antiphase. At one of these two phases the flat window errs by $-1.47$ K and the Hann window by $+0.013$ K (at the other the leakage part changes sign). Dividing the first by $-143$ gives $+0.010$ K. The rest comes from the curvature of $L(T)$. The Hann variance of $u$ is
$$\int u^2(1+\cos2\pi u)\,du=\frac1{12}-\frac1{2\pi^2}=0.0327 .$$
A 5 K change across the window then has variance $25\times0.0327=0.82$ K². For $x\gg1$, $L''/L'\simeq(x-2)/T=0.0074$ K$^{-1}$, so the bias is $\frac12(0.82)(0.0074)=0.003$ K. The two parts account for the printed value.

Assigning the result to the end of the window instead of its centre costs $50\times0.050=2.5$ K of lag. A controller must allow for this delay.

## Stability: reflectivity errors and noise

Suppose the estimated reflectivity is $\rho+d$, and the same error enters the subtraction. Then
$$L_{\rm est}=\frac{\varepsilon L+\rho I-(\rho+d)I}{1-\rho-d}
=\frac{\varepsilon L-dI}{\varepsilon-d}.$$
Subtracting $L=L(\varepsilon-d)/(\varepsilon-d)$ gives
$$L_{\rm est}-L=\frac{d(L-I)}{\varepsilon-d}.$$
When $I=L$, the wafer sees radiation at its own temperature in this band, and reflectivity drops out. When $I\gg L$, a small error in $\rho$ multiplies a large subtraction.

For $d=0.001$ the example gives
$$\frac{0.001(1.342-3)}{0.6587}=-0.00252\ \mathrm{W/(m^2\,sr\,nm)},$$
which is $-0.19$ % of $L$ and $-0.21$ K.

A gain error acts differently. If $g$ is 1 % high, $r\langle V\rangle$ is still right, while the emissivity becomes $1-1.01\rho$. The temperature error is $+0.58$ K and, at fixed wafer properties, does not depend on lamp brightness.

Now add independent white noise of standard deviation $s$ per sample to both channels. To first order,
$$\delta r=\mathrm{Re}\frac{\tilde n_W-r\tilde n_V}{\tilde V},\qquad |\tilde V|=gmI .$$
With discrete weights $w_n=(1+\cos2\pi u_n)/M$, the sum $\sum w_n^2$ is $3/(2M)$. One quadrature of a noise phasor has variance $4s^2\sum w_n^2\cos^2(2\pi Nu_n+\phi)$, with $\phi$ the lamp phase. The squared cosine averages to one half, giving $3s^2/M$. Since $\delta\rho=g\,\delta r$,
$$\mathrm{var}(\delta\rho)=\frac{3s^2(1+r^2)}{M(mI)^2}.$$
The mean $\langle n_W\rangle-r\langle n_V\rangle$ has variance $3s^2(1+r^2)/(2M)$. It is uncorrelated with the ripple noise, because $\sum w_n^2\cos(2\pi Nu_n+\phi)=0$ for $N>2$. Combining it with $\delta\rho\,(L-I)$ and dividing by $\varepsilon$,
$$\mathrm{sd}(L)=\frac{s}{\varepsilon}\sqrt{\frac{1+r^2}{M}}
\sqrt{\frac{3(L-I)^2}{(mI)^2}+\frac32}.$$

For $s=0.001$ W/(m² sr nm), the prefactor is $6.7\times10^{-5}$ and the second root is 19.2. Their product is 0.0013 W/(m² sr nm), or 0.107 K. With 4000 random trials at each temperature, the scatter was 0.105 K at 1300 K and 3.80 K at 1000 K; the formula gives 0.107 and 3.73 K.

At 900 K the formula gives 16 K, with lamp radiance and sample noise held fixed. There $\mathrm{sd}(L)$ is 30 % of $L$ and the first-order law is only a guide: random trials scatter by about 18 K, skewed to the cold side, with a mean shift near $-2.5$ K. As $L$ falls, $(L-I)^2/I^2$ tends to one and $\mathrm{sd}(L)$ saturates, but $dL/dT$ collapses. This sets a low-temperature limit even for a perfectly opaque wafer. A longer window reduces the noise as $M^{-1/2}$ at fixed sampling rate, at the price of more lag.

## The wafer itself ripples

The lamps also modulate the absorbed heat. For a one-sided surface flux ripple $q$, conductivity $k_w$, volumetric heat capacity $C$ and thickness $d_w$, the temperature amplitude obeys
$$k_w\theta''=i\omega C\theta,\qquad -k_w\theta'(0)=q,\qquad\theta'(d_w)=0 .$$
Ripple in the radiative loss is neglected. With $\sigma^2=i\omega C/k_w$, the rear condition selects $\theta(z)=A\cosh\sigma(d_w-z)$. The front condition gives $k_wA\sigma\sinh\sigma d_w=q$, so at the front
$$\theta=\frac{q}{k_w\sigma}\coth\sigma d_w .$$

If the wafer is thin compared with the thermal diffusion length $\sqrt{2k_w/(\omega C)}$, $\coth y\simeq1/y+y/3$ gives
$$\theta\simeq\frac{q}{i\omega Cd_w}+\frac{qd_w}{3k_w}.$$
The leading term lags the flux ripple by 90°. It is rejected by taking $\mathrm{Re}(\tilde W/\tilde V)$ if the total flux ripples in phase with the viewed lamp light. In the thick limit, $\coth\sigma d_w\to1$ and the lag is 45°, so the real part survives.

Rough values for hot silicon are $k_w=25$ W/(m K), density 2330 kg/m³ and heat capacity 950 J/(kg K). They give a diffusion length of 173 µm, well below the 775 µm thickness. The wafer is in the thick regime.

The flux follows from a heat balance with cold surroundings and total emissivity set equal to the band value. Loss from two faces plus ramp heating gives
$$q_{\rm abs}=2\varepsilon\sigma_{\rm SB}T^4+Cd_w\frac{dT}{dt}\simeq30\ \mathrm{W/cm^2}.$$
For a grey lamp at 2500 K, total flux varies as $T_l^4$, while band radiance has logarithmic slope $x_l/(1-e^{-x_l})$, with $x_l=c_2/(\lambda T_l)$. Their ripple ratio is $4(1-e^{-x_l})/x_l=0.659$. Tungsten is not grey; rough spectral emissivities give about 0.75, which would raise $\theta$ and its bias by roughly 15 %. Thus $q=0.05\times0.659\times30=0.99$ W/cm², and $|\theta|=0.048$ K at $-45°$.

Measured relative to the lamp phase, the wafer phasor gains $\varepsilon L'\theta$, where $L'=dL/dT$. Hence $d=\varepsilon L'\,\mathrm{Re}\,\theta/(mI)$. Inserting this in the error law to first order and dividing by $L'$,
$$\delta T=\frac{\mathrm{Re}\,\theta}{m}\left(\frac LI-1\right).$$
For given $\theta$, emissivity cancels. Here $\mathrm{Re}\,\theta=0.034$ K, giving $-0.38$ K. A simulation that includes the thermal ripple also gives $-0.38$ K. In a much brighter field at the same $\theta$, this term tends to $-0.034/0.05=-0.68$ K. Three limits apply. First, $\rho$ was held fixed. In real silicon $\theta$ also modulates $\rho$, adding $(d\rho/dT)\,\mathrm{Re}\,\theta\,(I-L)/(mI)$ to $d$, and the resulting bias keeps growing with $I$. For a rough $dn/dT=2\times10^{-4}$ K$^{-1}$ it is negligible at $I=3$ W/(m² sr nm), but it moves the bias from $-0.67$ to $-0.80$ K at $I=74$. Second, the flux was deposited at the surface. Absorption in depth shrinks and delays $\theta$: an effective absorption coefficient of 1000 cm⁻¹ gives $-0.34$ K instead of $-0.38$ K, and 150 cm⁻¹ gives $-0.18$ K. These take $\theta$ at the face. The emission comes from a layer one absorption length deep; with the same coefficient for the viewed band the values become $-0.32$ K and $-0.12$ K. Third, the total flux was taken to ripple in phase with the viewed lamp light. If the view samples lamps on another mains phase, $\theta$ rotates relative to $\tilde V$: flux ripple shifted by $+120°$ or $-120°$ gives $-0.14$ K or $+0.51$ K, and the error can lie anywhere within about $\pm0.54$ K.

## Other failure modes

**Returned wafer light.** Let the chamber return a fraction $R$ of outgoing wafer light that the lamp detector does not see. The outgoing radiance $J$ obeys
$$J=\varepsilon L+\rho(I+RJ),\qquad J=\frac{\varepsilon L+\rho I}{1-\rho R}.$$
If $g$ was calibrated without this return, so that it has its true value, the ripple yields $\rho'=\rho/(1-\rho R)$, and subtraction leaves $\varepsilon L/(1-\rho R)$. Dividing by $1-\rho'=(\varepsilon-\rho R)/(1-\rho R)$,
$$L_{\rm est}=\frac{\varepsilon L}{\varepsilon-\rho R}.$$
For $R=0.02$ the error is $+1.16$ K. If the reference wafer is measured in the same chamber, its ratio is $\rho_{\rm ref}/[g(1-\rho_{\rm ref}R)]$, the calibrated gain is $g(1-\rho_{\rm ref}R)$, and for $\rho_{\rm ref}=0.60$ the error falls to $+0.46$ K. If the second detector sees all incoming light, including the returned part, the original equations hold and this error vanishes.

**Unequal ripple fractions.** Lamps on different mains phases may contribute differently to the two views. If $r$ is high by a fraction $p$ for this reason, calibration can absorb the error in $\rho$, but subtraction still removes $p\rho I$ too much. The error is $\delta L=-p\rho I/\varepsilon$. For $p=0.01$ it is $-0.0155$ W/(m² sr nm), about $-1.3$ K. Calibration on a reference wafer does not cure this fault.

**Offsets and timing.** Offsets $o_W$ and $o_V$ vanish from the phasors but not from the means, and shift $L$ by $(o_W-ro_V)/\varepsilon$. Dark readings must be subtracted. A delay $\tau$ between channels multiplies $r$ by $\cos\omega\tau\simeq1-(\omega\tau)^2/2$; at 120 Hz, 59 µs lowers it by 0.1 %. The kernel $e^{-2\pi iNu}$ with integer $N$ rejects constants whatever the mains frequency, and both channels carry the same $I(t)$. A 1 % drift of the mains at fixed sampling therefore leaves the result unchanged in this model. The kernel itself must keep whole periods: retuning it to the shifted frequency at fixed window length lets constants leak in, by up to $\pm0.16$ K for a 1 % shift, with size and sign set by the lamp phase.

**Transmission and filter width.** If a fraction $\tau_w$ is transmitted, $\varepsilon=1-\rho-\tau_w$. A rough cold-silicon absorption coefficient of 150 cm⁻¹ at 950 nm gives $\tau_w\simeq4\times10^{-6}$, negligible here. The same wafer may fail this condition at wavelengths beyond silicon's absorption edge. A flat 20 nm filter, treated as a single wavelength, adds 0.05 K when $\rho$ is nearly constant across the band, as for bare silicon. Films make $\rho$ vary with wavelength: with 400 nm of oxide the error stays below 0.05 K at $I=3$ W/(m² sr nm) but reaches about 0.3 K at $I=74$. The size and sign depend on thickness: oxides up to 1 µm give up to 0.1 K at $I=3$ and $\pm0.5$ K at $I=74$, and oxides up to 2 µm give up to 0.16 K and $\pm1.1$ K.

**Millisecond annealing.** A 1 ms flash ends within a fraction of one 8.3 ms ripple period. Twelve periods in 1 ms would need 12 kHz. For a filament of heat capacity $C_f$ driven by power ripple $P$, fast modulation gives $|\delta T_f|\simeq P/(\omega C_f)$. Going from 120 Hz to 12 kHz at equal power ripple therefore cuts $m$ a hundredfold in this model. Mains-ripple pyrometry suits processes lasting seconds; a flash needs another, faster modulated source.

## Comparison with a real lamp furnace

The example lies in the regime of rapid thermal annealing of a 300 mm silicon wafer under tungsten-halogen lamps. Its thickness is standard, and its temperature and ramp are ordinary for that process. The ripple depth $m=0.05$ is generous. In a rough model of a tungsten wire at 2500 K under sine drive it needs a diameter near 50 µm, about 0.5 A; filaments carrying 5 to 12 A give $m\simeq0.004$ to 0.01. Noise and leakage grow roughly as $1/m$: at $m=0.01$ the noise is about 0.55 K and the worst Hann error 0.05 K, while the thermal-ripple error is unchanged because $\theta\propto m$. The incoming radiance is a favourable choice. With a grey lamp field at 2500 K supplying the heat balance above, the direction-averaged radiance is 74 W/(m² sr nm), about 25 times the chosen 3. This takes all flux through one face; equal heating of both faces halves it to 37, and rough tungsten emissivities in place of a grey lamp raise the one-face value to about 100. In that field an error of 0.001 in $\rho$ costs $-9.5$ K instead of $-0.21$ K. Both detectors should therefore look towards a dim part of the field, but not one much dimmer than $L$. The thermal-ripple, leakage and ripple-noise errors scale with $(L-I)/I$, so they are smallest at $I\simeq L$ and grow again below it: at the same $\theta$ the thermal-ripple error is $+1.2$ K at $I=0.5$ and about $+9$ K at $I=0.1$ W/(m² sr nm). The wafer must also be specular enough to preserve the direction. This condition is strict. If a part $\rho_d$ of the reflectivity is diffuse and samples the mean field $\bar I$ with the same ripple fraction, the subtraction stays right but $\rho$ is overestimated by $\rho_d(\bar I/I-1)$. For $\bar I/I\simeq25$, $\rho_d=0.001$ costs $+4.1$ K and $\rho_d=0.003$ costs about $+13$ K. A patterned or rough wafer can therefore lose the benefit of the dim view. A reflecting chamber lowers the mean lamp radiance at the wafer only by returning the wafer's own emission, which cuts the net loss; recycling lamp light saves power but leaves the radiance the wafer needs unchanged. For grey parallel walls of reflectivity 0.5 the 74 falls to about 53 W/(m² sr nm), and the ramp term sets a floor near 21.

The temperature found is that of a layer about one absorption length deep below the viewed face. With surface heating of that face on this ramp, it lies 0.08 K below the face temperature for an absorption coefficient of 1000 cm⁻¹ at 950 nm, and 0.5 K below for 150 cm⁻¹. On a steady ramp with surface heating, the heat flux falls linearly from $q_{\rm abs}-\varepsilon\sigma_{\rm SB}T^4$ just inside the front to $\varepsilon\sigma_{\rm SB}T^4$ at the back. Its average is $q_{\rm abs}/2$, so
$$T_{\rm front}-T_{\rm back}=\frac{d_wq_{\rm abs}}{2k_w}=4.6\ \mathrm{K}.$$
This difference exceeds the errors estimated above for a specular wafer at 1300 K viewed at $I=3$ W/(m² sr nm), with the disturbance sizes assumed there, but not the $+9$ K found at $I=0.1$. It is comparable to the $+4.1$ K from $\rho_d=0.001$ and well below the $+13$ K from $\rho_d=0.003$. Heating from both sides or absorption in depth would reduce it; an effective absorption coefficient of 150 cm⁻¹ for the lamp flux gives 3.8 K. The numerical output lists the quantities behind these estimates.

## Table of computed values

```
Wavelength: 950 nm
True wafer temperature at window centre: 1300.0 K
Temperature ramp: 50 K/s
Ripple frequency: 120 Hz
Ripple periods in window: 12
Samples in window: 600
Window length: 100 ms
Ripple amplitude / mean lamp radiance: 0.050
Incoming lamp radiance I: 3.0000 W/(m2 sr nm)
Blackbody radiance L at true temperature: 1.3421 W/(m2 sr nm)
Silicon refractive index (rough): 3.8
True reflectivity: 0.3403
Reference wafer reflectivity: 0.60
Calibrated lamp-channel gain g: 0.8000
Mean wafer signal: 1.90625 W/(m2 sr nm)
Mean lamp signal: 2.40000 W/(m2 sr nm)
Wafer ripple amplitude: 0.051032 W/(m2 sr nm)
Lamp ripple amplitude: 0.119993 W/(m2 sr nm)
Ripple ratio r: 0.42530
Recovered reflectivity: 0.34024
Recovered emissivity: 0.65976
Reflected light subtracted: 1.02071 W/(m2 sr nm)
Emitted radiance left: 0.88554 W/(m2 sr nm)
Recovered blackbody radiance: 1.34221 W/(m2 sr nm)
Recovered temperature: 1300.012 K
Recovered temperature: 1026.862 deg C
Reading without lamp subtraction, true emissivity: 1391.6 K
Reading with subtraction, emissivity set to 1: 1255.2 K
Planck slope (dL/dT)/L: 0.896 %/K
Worst-phase error, Hann window: 0.0133 K
Worst-phase error, flat window: -1.467 K
Lag if reported at window end: 2.50 K
Error for reflectivity +0.001 in both steps: -0.209 K
Error for gain +1 percent: 0.577 K
Noise per sample: 0.0010 W/(m2 sr nm)
Temperature noise by formula at 1300 K: 0.107 K
Temperature noise by formula at 1000 K: 3.728 K
Temperature noise by formula at 900 K: 16.427 K
Temperature noise in trials at 1300 K: 0.105 K
Temperature noise in trials at 1000 K: 3.796 K
Wafer thickness: 775 um
Rough Si k, density, heat capacity: 25 W/(m K), 2330 kg/m3, 950 J/(kg K)
Rough lamp temperature: 2500 K
Absorbed lamp flux from heat balance: 29.95 W/cm2
Flux ripple / band ripple: 0.659
Thermal diffusion length: 173.1 um
Wafer surface ripple amplitude: 0.0483 K
Wafer surface ripple phase: -45.0 deg
Error from wafer surface ripple: -0.379 K
Front-to-back temperature difference: 4.64 K
Direction-averaged lamp radiance: 74.0 W/(m2 sr nm)
Error for reflectivity +0.001 in that field: -9.49 K
Unseen returned fraction R: 0.02
Error from unseen returned light: 1.158 K
Error from 20 nm filter width: 0.053 K
Rough cold-silicon absorption coefficient: 150 1/cm
Residual wafer transmission: 3.9e-06
Ripple frequency for 12 periods in 1 ms: 12 kHz
```
